# Appendix: Wannier energy and effective temperature of drifting ions

Ions that drift through a gas under an electric field have a mean kinetic energy fixed by two balances, one of momentum and one of energy. For a constant collision frequency both balances close without knowledge of the ion velocity distribution. This appendix derives the mean ion energy in the laboratory frame, then the mean energy of relative motion in ion–molecule collisions, and expresses the latter as an effective temperature.

## 1. Premises and notation

An ion has mass $m$, charge $q>0$ and velocity $\mathbf v$. A gas molecule has mass $M$ and velocity $\mathbf V$. The number density of the gas is $N$, its temperature is $T$, and $k$ is the Boltzmann constant. The reduced mass is
$$
\mu=\frac{mM}{m+M}.
$$

The premises are these.

1. The electric field $\mathbf E$ and the gas are uniform, there is no magnetic field, and the ion velocity distribution $f(\mathbf v,t)$ does not depend on position.
2. The gas is at rest and has a Maxwellian velocity distribution $F(\mathbf V)$ at temperature $T$, which the ions do not disturb.
3. Ions collide with gas molecules and not with each other. The velocities of the two partners before a collision are statistically independent.
4. Collisions are elastic: they change neither the internal energies nor the identities of the partners. The differential cross section $\sigma(g,\chi)$ depends on the relative speed $g$ and the scattering angle $\chi$ alone.
5. The rate coefficient for momentum transfer,
$$
k_m=g\int(1-\cos\chi)\,\sigma(g,\chi)\,d\Omega ,
$$
does not depend on $g$. The corresponding collision frequency is $\nu=Nk_m$.
6. Ions are neither created nor lost, and $\langle v^2\rangle$ is finite.

Both distributions are normalised to one. Angle brackets denote the average over pairs,
$$
\langle A\rangle=\iint A(\mathbf v,\mathbf V)\,f(\mathbf v,t)\,F(\mathbf V)\,d^3v\,d^3V .
$$
For a quantity that depends on $\mathbf v$ alone, this is the ordinary average over the ions, because $F$ integrates to one.

Premise 2 supplies two averages. The Maxwellian is even in $\mathbf V$, and each of its three velocity components has variance $kT/M$. Hence
$$
\langle\mathbf V\rangle=0,\qquad \langle V^2\rangle=\frac{3kT}{M}. \tag{1}
$$

## 2. Rate of change of an ion average

Let $\phi(\mathbf v)$ be a property of the ion, such as a momentum component or the kinetic energy. Its average changes for two reasons.

Between collisions the ion obeys $d\mathbf v/dt=q\mathbf E/m$, so $\phi$ changes at the rate $(q\mathbf E/m)\cdot\nabla_v\phi$.

In addition, an ion of velocity $\mathbf v$ meets molecules with velocities in $d^3V$ and is scattered into $d\Omega$ at the rate $N F(\mathbf V)\,d^3V\,g\,\sigma\,d\Omega$. Each such event changes $\phi$ from $\phi(\mathbf v)$ to $\phi(\mathbf v')$, where the prime marks a value after the collision. The sum of both contributions, averaged over the ions, is
$$
\frac{d\langle\phi\rangle}{dt}
=\frac{q\mathbf E}{m}\cdot\langle\nabla_v\phi\rangle
+N\left\langle\int g\,\sigma\,[\phi(\mathbf v')-\phi(\mathbf v)]\,d\Omega\right\rangle . \tag{2}
$$

## 3. Momentum and energy change in one collision

The centre-of-mass velocity and the relative velocity are
$$
\mathbf G=\frac{m\mathbf v+M\mathbf V}{m+M},\qquad \mathbf g=\mathbf v-\mathbf V .
$$
Solving these two relations for the ion velocity gives
$$
\mathbf v=\mathbf G+\frac{M}{m+M}\,\mathbf g . \tag{3}
$$
Conservation of momentum leaves $\mathbf G$ unchanged. Conservation of kinetic energy then leaves $g=|\mathbf g|$ unchanged. The collision therefore turns $\mathbf g$ into a vector $\mathbf g'$ of equal length.

**Momentum.** Equation (3), taken before and after the collision, gives
$$
m(\mathbf v'-\mathbf v)=\mu(\mathbf g'-\mathbf g). \tag{4}
$$

**Energy.** Squaring equation (3) before and after the collision and subtracting gives
$$
v'^2-v^2=\frac{2M}{m+M}\,\mathbf G\cdot(\mathbf g'-\mathbf g)
+\left(\frac{M}{m+M}\right)^2(g'^2-g^2).
$$
The last term vanishes because $g'=g$. Multiplication by $m/2$ leaves
$$
\tfrac12 m(v'^2-v^2)=\mu\,\mathbf G\cdot(\mathbf g'-\mathbf g). \tag{5}
$$

**Average over the azimuth.** Let $\mathbf e_1$ and $\mathbf e_2$ be unit vectors perpendicular to $\mathbf g$ and to each other, and let $\varphi$ be the azimuth of the scattering. Then
$$
\mathbf g'=\mathbf g\cos\chi+g\sin\chi\,(\mathbf e_1\cos\varphi+\mathbf e_2\sin\varphi).
$$
By premise 4 the cross section does not depend on $\varphi$. The terms in $\cos\varphi$ and $\sin\varphi$ integrate to zero over a full turn, so $\mathbf g'-\mathbf g$ may be replaced by $-(1-\cos\chi)\,\mathbf g$ under the integral over $\Omega$. With the definition of $k_m$ this yields
$$
N\int g\,\sigma\,(\mathbf g'-\mathbf g)\,d\Omega=-\nu\,\mathbf g . \tag{6}
$$

Since $\mathbf G$ is unaffected by the scattering angles, equations (4) to (6) give the two collision rates for a pair of given velocities:
$$
\text{ion momentum: } -\mu\nu\,\mathbf g,\qquad
\text{ion energy: } -\mu\nu\,\mathbf G\cdot\mathbf g . \tag{7}
$$
Both contain the same integral over angle. Isotropic scattering is therefore not required.

## 4. Momentum balance

Put $\phi=m\mathbf v$ in equation (2), component by component, and write $\mathbf u=\langle\mathbf v\rangle$. The field term becomes $q\mathbf E$. By premise 5 the factor $\nu$ is constant and can be taken out of the average, and equation (1) gives $\langle\mathbf g\rangle=\mathbf u-\langle\mathbf V\rangle=\mathbf u$. Thus
$$
m\frac{d\mathbf u}{dt}=q\mathbf E-\mu\nu\,\mathbf u . \tag{8}
$$
In the steady state the left side is zero, and $\mathbf u$ equals the drift velocity
$$
\mathbf v_d=\frac{q\mathbf E}{\mu\nu},\qquad
v_d=\frac{q}{\mu k_m}\,\frac{E}{N}. \tag{9}
$$

## 5. Energy balance

Put $\phi=\tfrac12mv^2$ in equation (2) and write $\varepsilon=\tfrac12m\langle v^2\rangle$. Since $\nabla_v\phi=m\mathbf v$, the field supplies the power $q\mathbf E\cdot\mathbf u$. Equation (7) supplies the collision term:
$$
\frac{d\varepsilon}{dt}=q\mathbf E\cdot\mathbf u-\mu\nu\,\langle\mathbf G\cdot\mathbf g\rangle . \tag{10}
$$

The remaining average follows from the definitions of $\mathbf G$ and $\mathbf g$:
$$
\mathbf G\cdot\mathbf g
=\frac{(m\mathbf v+M\mathbf V)\cdot(\mathbf v-\mathbf V)}{m+M}
=\frac{mv^2-MV^2+(M-m)\,\mathbf v\cdot\mathbf V}{m+M}.
$$
The partners are independent by premise 3, so $\langle\mathbf v\cdot\mathbf V\rangle=\mathbf u\cdot\langle\mathbf V\rangle=0$. With $\langle V^2\rangle$ from equation (1),
$$
\langle\mathbf G\cdot\mathbf g\rangle=\frac{m\langle v^2\rangle-3kT}{m+M}
=\frac{2\varepsilon-3kT}{m+M}. \tag{11}
$$

In the steady state the power from the field equals the power passed to the gas. Equation (9) gives $q\mathbf E\cdot\mathbf v_d=\mu\nu v_d^2$, and therefore
$$
\mu\nu\,v_d^2=\mu\nu\,\frac{m\langle v^2\rangle-3kT}{m+M}.
$$
The factor $\mu\nu$ cancels. Multiplication by $(m+M)/2$ and rearrangement give the Wannier energy,
$$
\boxed{\;\tfrac12m\langle v^2\rangle=\tfrac32kT+\tfrac12mv_d^2+\tfrac12Mv_d^2\;} \tag{12}
$$

## 6. Meaning of the three terms

Split the ion velocity into its mean and a random part, $\mathbf v=\mathbf v_d+\mathbf c$ with $\langle\mathbf c\rangle=0$. The cross term in $\langle v^2\rangle$ vanishes, so
$$
\tfrac12m\langle v^2\rangle=\tfrac12mv_d^2+\tfrac12m\langle c^2\rangle .
$$
Comparison with equation (12) shows that
$$
\tfrac12m\langle c^2\rangle=\tfrac32kT+\tfrac12Mv_d^2 . \tag{13}
$$
The term with the ion mass is the energy of the directed drift. The term with the gas mass is field energy that collisions have turned into random ion motion. The ratio of the second to the first is $M/m$.

Without a field, $v_d=0$ and equation (12) reduces to $\tfrac32kT$, the equipartition value.

## 7. Mean collision energy and effective temperature

The kinetic energy available in the centre-of-mass frame is $\tfrac12\mu g^2$. Its pair average is also its average weighted by the momentum-transfer rate, because $k_m$ is constant. Independence of the partners removes the cross term:
$$
\tfrac12\mu\langle g^2\rangle
=\tfrac12\mu\langle v^2\rangle+\tfrac12\mu\langle V^2\rangle .
$$
Insert equation (12), divided by $m/2$, and equation (1):
$$
\tfrac12\mu\langle g^2\rangle
=\frac{\mu}{m}\left[\tfrac32kT+\tfrac12(m+M)v_d^2\right]+\frac{\mu}{M}\,\tfrac32kT .
$$
Two mass identities simplify the right side:
$$
\frac{\mu}{m}+\frac{\mu}{M}=1,\qquad \frac{\mu(m+M)}{m}=M .
$$
The first collects the thermal terms and the second the drift terms. Define $T_{\rm eff}$ by setting the mean collision energy equal to $\tfrac32kT_{\rm eff}$. Then
$$
\boxed{\;\tfrac32kT_{\rm eff}=\tfrac12\mu\langle g^2\rangle=\tfrac32kT+\tfrac12Mv_d^2,\qquad
T_{\rm eff}=T+\frac{Mv_d^2}{3k}\;} \tag{14}
$$

Three consequences follow.

First, the mean collision energy is smaller than the mean laboratory energy of the ion by the drift energy $\tfrac12mv_d^2$, as subtraction of equation (14) from equation (12) shows.

Second, the right sides of equations (13) and (14) agree. A kinetic ion temperature defined by $\tfrac32kT_i=\tfrac12m\langle c^2\rangle$, averaged over the three directions, is therefore equal to $T_{\rm eff}$ under the present premises.

Third, $T_{\rm eff}$ describes a mean energy and not the shape of a distribution. The mean relative velocity is $\langle\mathbf g\rangle=\mathbf v_d$, so the collision energy divides into a directed and a random part:
$$
\tfrac12\mu\langle g^2\rangle=\tfrac12\mu v_d^2+\left[\tfrac32kT+\frac{M^2v_d^2}{2(m+M)}\right].
$$
Here $M-\mu=M^2/(m+M)$ was used. A Maxwellian centred on $\mathbf g=0$ has no directed part, and so the distribution of $\mathbf g$ cannot be such a Maxwellian when $v_d\neq0$.

Equation (9) turns the effective temperature into a function of the reduced field $E/N$:
$$
T_{\rm eff}-T=\frac{M}{3k}\left(\frac{q}{\mu k_m}\right)^2\left(\frac EN\right)^2 . \tag{15}
$$
At fixed $k_m$ the rise is proportional to the square of $E/N$. Gas density enters through this ratio alone.

## 8. Approach to the steady state

Equations (8), (10) and (11) also show that the steady state is reached from any initial state with finite energy. Let $\varepsilon_s$ be the steady energy of equation (12), and let $\delta\mathbf u$ and $\delta\varepsilon$ be the deviations of $\mathbf u$ and $\varepsilon$ from their steady values. Subtraction of the steady balances gives
$$
\frac{d\,\delta\mathbf u}{dt}=-a\,\delta\mathbf u,\qquad
\frac{d\,\delta\varepsilon}{dt}=q\mathbf E\cdot\delta\mathbf u-b\,\delta\varepsilon,
$$
with the rates
$$
a=\frac{\mu\nu}{m}=\frac{M\nu}{m+M},\qquad b=\frac{2\mu\nu}{m+M}.
$$
For $m\neq M$, and with the subscript 0 for values at $t=0$, the solution is
$$
\delta\mathbf u=\delta\mathbf u_0e^{-at},\qquad
\delta\varepsilon=\delta\varepsilon_0e^{-bt}
+q\mathbf E\cdot\delta\mathbf u_0\,\frac{e^{-at}-e^{-bt}}{b-a}.
$$
For $m=M$ the rates coincide, and the last fraction is replaced by its limit $te^{-at}$. Since $a$ and $b$ are positive, all deviations decay to zero. Their ratio is $b/a=2m/(m+M)$, so the energy rate $b$ is the smaller one when the ion is lighter than the molecule.

## 9. Illustration: H₃O⁺ in a nitrogen process plasma

Consider singly charged H₃O⁺ ions in a uniform-field region of a nitrogen process plasma, described by the premises of Section 1. The gas temperature is 300 K and the reduced field is 130 Td, where 1 Td = 10⁻²¹ V m². The masses are $m$ = 19.02 amu and $M$ = 28.01 amu. The momentum-transfer rate coefficient is an assumed model parameter, $k_m$ = 1.1 × 10⁻⁹ cm³/s. The values below are therefore results of this model.

**Drift velocity.** The reduced mass is $\mu$ = 11.33 amu. Equation (9), with $q$ equal to the elementary charge, gives $v_d$ = 1010 m/s.

**Energies.** The terms of equations (12) and (14) are as follows.

| Quantity | Expression | Energy (meV) |
|---|---|---|
| Thermal term | $\tfrac32kT$ | 38.8 |
| Directed drift | $\tfrac12mv_d^2$ | 99.9 |
| Random motion due to the field | $\tfrac12Mv_d^2$ | 147 |
| Mean laboratory energy of the ion | sum of all three | 286 |
| Mean collision energy | first plus third | 186 |

The random term exceeds the directed term because the nitrogen molecule is heavier than the ion.

**Effective temperature.** The field raises the effective temperature by $Mv_d^2/(3k)$ = 1140 K. Equation (14) then gives
$$
T_{\rm eff}=T+\frac{Mv_d^2}{3k},
$$
with the value $T_{\rm eff}$ = 1440 K, which is 4.79 times the gas temperature.